\section{The 3j symbol and its twelve symmetries on an s--p doublet}
\label{app:3j}

\subsection{Definition and statement}

Angular momenta are in units of $\hbar$. The phases follow Condon and Shortley: the matrix elements of $J_\pm$ are nonnegative, and $\langle j_1 j_1\, j_2\, (j_3-j_1)|j_3 j_3\rangle>0$. For $j_1,j_2,j_3$ that obey the triangle rule, with integer $J=j_1+j_2+j_3$ and $m_1+m_2+m_3=0$, the 3j symbol is
\begin{equation}
\begin{pmatrix} j_1&j_2&j_3\\ m_1&m_2&m_3\end{pmatrix}
=\frac{(-1)^{j_1-j_2-m_3}}{\sqrt{2j_3+1}}\,
\langle j_1m_1\,j_2m_2|j_3\,{-m_3}\rangle .
\label{eq:def}
\end{equation}
Otherwise it is zero. The six permutations of its columns, each with or without reversal of all $m$, give twelve forms. An even permutation leaves the symbol unchanged. An odd permutation multiplies it by $(-1)^J$, and so does the reversal of all $m$.

\subsection{The model and its closed solution}

Consider a model metal atom in a sputtering plasma, with one valence electron, a lower s level and an upper p level. The coupling $\zeta\,\mathbf l\cdot\mathbf s$ with $\zeta\neq0$ splits the p level into $j=1/2$ and $j=3/2$. The radial functions are taken to be independent of $j$. The three columns then belong to the orbital momentum $1$, the spin $1/2$ and the total $j$, so that $J=2$ for one line and $J=3$ for the other. The two lines thus cover both values of the sign $(-1)^J$.

Write $|q,m\rangle$ for the p state with orbital projection $q$ and spin projection $m$, and let $m'=q+m$. In the basis $|1,-\tfrac12\rangle$, $|0,\tfrac12\rangle$ of the block $m'=1/2$,
\begin{equation}
\mathbf l\cdot\mathbf s=
\begin{pmatrix}-\tfrac12&\tfrac1{\sqrt2}\\[2pt] \tfrac1{\sqrt2}&0\end{pmatrix}.
\label{eq:block}
\end{equation}
Its eigenvalues are $1/2$ for $j=3/2$ and $-1$ for $j=1/2$. With the stated phases the eigenvectors are
\begin{align}
|\tfrac32,\tfrac12\rangle&=\sqrt{\tfrac13}\,|1,-\tfrac12\rangle+\sqrt{\tfrac23}\,|0,\tfrac12\rangle,\nonumber\\
|\tfrac12,\tfrac12\rangle&=\sqrt{\tfrac23}\,|1,-\tfrac12\rangle-\sqrt{\tfrac13}\,|0,\tfrac12\rangle .
\label{eq:states}
\end{align}
The stretched state is $|\tfrac32,\tfrac32\rangle=|1,\tfrac12\rangle$, and $J_-$ generates the states with negative $m'$. Equation~\eqref{eq:def} turns these coefficients into the symbols below. The column ``reversed'' has all $m$ reversed, and the column ``exchanged'' has the first two columns of the symbol interchanged.

\begin{center}
\begin{tabular}{cccccc}
\hline
$j$ & $(q,m,-m')$ & symbol & value & reversed & exchanged\\
\hline
$1/2$ & $(1,-\tfrac12,-\tfrac12)$ & $-1/\sqrt3$ & $-0.577$ & $-0.577$ & $-0.577$\\
$1/2$ & $(0,\tfrac12,-\tfrac12)$ & $1/\sqrt6$ & $0.408$ & $0.408$ & $0.408$\\
$3/2$ & $(1,\tfrac12,-\tfrac32)$ & $1/2$ & $0.500$ & $-0.500$ & $-0.500$\\
$3/2$ & $(0,\tfrac12,-\tfrac12)$ & $-1/\sqrt6$ & $-0.408$ & $0.408$ & $0.408$\\
$3/2$ & $(1,-\tfrac12,-\tfrac12)$ & $-1/\sqrt{12}$ & $-0.289$ & $0.289$ & $0.289$\\
\hline
\end{tabular}
\end{center}

For $j=1/2$ both operations leave the value unchanged, and for $j=3/2$ both change its sign. This is the factor $(-1)^J$ with $J=2$ and $J=3$.

\subsection{Comparison with the general statement}

Represent the state $|j_am_a\rangle$ of column $a$ by the monomial
\begin{equation}
\phi_{j_am_a}=\frac{u_a^{\,j_a+m_a}v_a^{\,j_a-m_a}}{\sqrt{(j_a+m_a)!\,(j_a-m_a)!}} .
\label{eq:mono}
\end{equation}
The operators $J_+=\sum_a u_a\partial_{v_a}$ and $J_-=\sum_a v_a\partial_{u_a}$ act on these monomials with the standard matrix elements. Both annihilate each bracket $[ab]=u_av_b-v_au_b$. With $k_a=J-2j_a$, the polynomial
\begin{equation}
P=[12]^{k_3}[23]^{k_1}[31]^{k_2}
\label{eq:P}
\end{equation}
has degree $2j_a$ in the variables of column $a$, and it is therefore a state of total angular momentum zero.

The sum $\sum\begin{pmatrix} j_1&j_2&j_3\\ m_1&m_2&m_3\end{pmatrix}\phi_{j_1m_1}\phi_{j_2m_2}\phi_{j_3m_3}$ is such a state as well. By \eqref{eq:def} it combines the coupled state $|j_3,-m_3\rangle$ of the first two columns with $|j_3m_3\rangle$ of the third, with signs that alternate in $m_3$. When $J_+$ acts, the terms cancel in pairs. The product of the three momenta contains total angular momentum zero once, since $j_1$ and $j_2$ couple to $j_3$ once. Hence
\begin{equation}
P=N\sum_{m_1m_2m_3}\begin{pmatrix} j_1&j_2&j_3\\ m_1&m_2&m_3\end{pmatrix}
\phi_{j_1m_1}\phi_{j_2m_2}\phi_{j_3m_3}.
\label{eq:expand}
\end{equation}

The sign of $N$ follows from the term with $m_1=j_1$ and $m_3=-j_3$. Its coefficient in $P$ has the sign $(-1)^{k_2}=(-1)^{j_1-j_2+j_3}$, which is also the sign of the symbol by \eqref{eq:def} and the phase convention. So $N>0$ for every order of the columns. The squares of the symbols sum to one, so $N$ is the norm of $P$, and a permutation of the columns does not change it.

Interchanging two columns reverses all three kinds of bracket and multiplies $P$ by $(-1)^{k_1+k_2+k_3}=(-1)^J$. Interchanging $u_a$ and $v_a$ in every column reverses all $m$ and gives the same factor. An even permutation consists of two interchanges and gives $+1$. This proves the twelve symmetries.

For the model, \eqref{eq:P} reads
\begin{align}
j=\tfrac12:\quad P&=[12][31], & N&=\sqrt6,\nonumber\\
j=\tfrac32:\quad P&=[23][31]^2, & N&=4\sqrt3 .
\label{eq:modelP}
\end{align}
Two brackets give an even polynomial under either operation, and three give an odd one. For $j=3/2$, six of the twelve forms of a symbol equal it and six equal its negative. For $j=1/2$ all twelve are equal.

Solving \eqref{eq:def} for the coupling coefficient and interchanging the first two columns gives, with $j_3=j$ and $m_3=-M$,
\begin{equation}
\langle j_2m_2\,j_1m_1|jM\rangle=(-1)^{j_1+j_2-j}\langle j_1m_1\,j_2m_2|jM\rangle .
\label{eq:swap}
\end{equation}
If spin is coupled before orbit in the model, the states with $j=1/2$ change sign and those with $j=3/2$ do not.

\subsection{Absorption and emission strengths}

Let $r_q$ be the spherical components of the electron position. Acting on the s level, $r_q$ creates orbital projection $q$ and leaves the spin alone, so
\begin{equation}
\langle jm'|r_q|\mathrm s\,m\rangle=A\,\langle 1q\,\tfrac12m|jm'\rangle,\qquad
A=\frac{1}{\sqrt3}\int_0^\infty R_{\mathrm p}\,r\,R_{\mathrm s}\,r^2\,dr .
\label{eq:amp}
\end{equation}
The emission amplitude $\langle \mathrm s\,m|r_q^\dagger|jm'\rangle$ is the complex conjugate. Since $r_q^\dagger=(-1)^q r_{-q}$, the Wigner--Eckart theorem describes emission by the coefficient that couples $j$ and $1$ to $1/2$. Reversal of all $m$ and a cyclic permutation relate it to the absorption coefficient:
\begin{equation}
\langle jm'\,1\,{-q}|\tfrac12m\rangle=(-1)^{q+1}\sqrt{\frac{2}{2j+1}}\;\langle1q\,\tfrac12m|jm'\rangle .
\label{eq:emission}
\end{equation}

Define the strength of a line as the squared amplitude, summed over $q$ and the final sublevels and averaged over equally populated initial sublevels. By \eqref{eq:def} each squared amplitude is $|A|^2(2j+1)$ times the squared symbol. Normalisation of the coupled states gives the sum $1/(2j+1)$ for the squared symbols at fixed $m'$. Permutation symmetry carries this rule to the spin column, where the sum at fixed $m$ is $1/2$. Therefore
\begin{equation}
S_{\mathrm{em}}(j)=|A|^2,\qquad S_{\mathrm{abs}}(j)=\frac{2j+1}{2}\,|A|^2 .
\label{eq:strength}
\end{equation}

For an assumed radial integral of 2 \AA, the model gives $S_{\mathrm{em}}=1.33$~\AA$^2$ on both lines. In absorption it gives $1.33$~\AA$^2$ for $j=1/2$ and $2.67$~\AA$^2$ for $j=3/2$. The symbols for the two directions have equal squares, so the ratio $S_{\mathrm{abs}}/S_{\mathrm{em}}=(2j+1)/2$ is the ratio of the numbers of upper and lower sublevels.